# Size inconsistency of tuned long-range corrected functionals: the NH₃–F₂ pair: verification in Python

```python
# Result under test: at a fixed range parameter g for which the distant neutral pair is stable
# against charge transfer (in this basis not g near 0), a long-range corrected hybrid is size
# consistent, but tuning g per system is not. Donor D = NH3, acceptor A = F2, distance R.
# Functional: LC-BLYP form with variable g (1/bohr). Hartree atomic units.
#   J0(g) = eps_HOMO(N)   + E(N-1) - E(N)    (IP tuning: J0 = 0)
#   Jm(g) = eps_HOMO(N+1) + E(N)   - E(N+1)  (gap tuning: minimise J0^2 + Jm^2)
# Claims: pair J0 -> J0 of D, pair Jm -> Jm of A; size error -> E_A(gD) - E_A(gA)
#   = integral of the fixed-orbital slope dE_A/dg; local excitation of A in the pair is
#   that of A at gD; charge transfer energy -> eps_L(A) - eps_H(D) - 1/R (Tamm-Dancoff).
import numpy as np
from numpy.polynomial import Polynomial
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, spherical_jn
from pyscf import gto, dft, ao2mo, tdscf
from pyscf.scf import hf
hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
XC = 'HYB_GGA_XC_LC_BLYP'
BASIS = {'N': '6-31g', 'H': '6-31g',  # F: 6-31+G, the s and p shells of 6-31++G**
         'F': [s for s in gto.basis.load('6-31++g**', 'F') if s[0] <= 1]}
GRID = {'H': (30, 50), 'N': (40, 110), 'F': (40, 110)}
rFF, rNH, angle, R1, R2 = 2.67, 1.91, 107.0, 50.0, 100.0
def show(label, value, unit='', digits=6):
    print(f'{label}: {value:.{digits}f} {unit}')

def ammonia(x):
    rad = 2*rNH*np.sin(np.radians(angle)/2)/np.sqrt(3)
    z = -np.sqrt(rNH**2 - rad**2)
    return [('N', (x, 0, 0))] + [('H', (x + rad*np.cos(t), rad*np.sin(t), z))
                                 for t in (0, 2*np.pi/3, 4*np.pi/3)]
fluorine = [('F', (0, 0, -rFF/2)), ('F', (0, 0, rFF/2))]

class System:
    def __init__(self, atoms, pi_hole=False):
        self.atoms, self.pi_hole, self.mf, self.last = atoms, pi_hole, {}, {}
    def run(self, q, g, dm=None):
        if self.last.get(q) == g:
            return self.mf[q]
        if q not in self.mf:
            sym = 'D2h' if (self.pi_hole and q == 1) else False
            mol = gto.M(atom=self.atoms, unit='Bohr', basis=BASIS, charge=q,
                        spin=abs(q), symmetry=sym, verbose=0)
            mf = dft.RKS(mol) if q == 0 else dft.UKS(mol)
            mf.xc, mf.conv_tol, mf.grids.atom_grid = XC, 1e-9, GRID
            if sym:
                mf.irrep_nelec = {'Ag': (3, 3), 'B1u': (2, 2), 'B2u': (1, 1),
                                  'B3u': (1, 1), 'B2g': (1, 1), 'B3g': (1, 0)}
            elif q != 0:  # start from the orbitals of the same neutral system
                C = self.mf[0].mo_coeff
                dm = np.array([C[:, :n] @ C[:, :n].T for n in mol.nelec])
            self.mf[q] = mf
        else:
            dm = self.mf[q].make_rdm1()
        mf = self.mf[q]
        mf.omega = g
        mf.kernel(dm0=dm)
        assert mf.converged
        self.last[q] = g
        return mf
    def J0(self, g):
        n = self.run(0, g)
        return homo(n) + self.run(1, g).e_tot - n.e_tot
    def Jm(self, g):
        e0 = self.run(0, g).e_tot
        a = self.run(-1, g)
        return homo(a) + e0 - a.e_tot
def homo(mf):
    return np.asarray(mf.mo_energy)[np.asarray(mf.mo_occ) > 0].max()
def lumo(mf):
    return np.asarray(mf.mo_energy)[np.asarray(mf.mo_occ) == 0].min()

def fixed_orbital_slope(mf, g, h=0.004):
    dm, tot, lr = mf.make_rdm1(), [], []
    for w in (g + h, g - h):
        mf.omega = w
        tot.append(mf.energy_tot(dm=dm))
        lr.append(-0.25*np.sum(dm*mf.get_k(mf.mol, dm, omega=w)))
    mf.omega = g
    return (tot[0] - tot[1])/(2*h), (lr[0] - lr[1])/(2*h)

def tda_matrix(mf, g, nact):
    mol, ni, C, e = mf.mol, mf._numint, mf.mo_coeff, mf.mo_energy
    nocc = mol.nelectron//2
    o, v = C[:, nocc-nact:nocc], C[:, nocc:]
    nv = v.shape[1]; K = nact*nv
    A = np.diag((e[nocc:][None, :] - e[nocc-nact:nocc][:, None]).ravel())
    A += 2*ao2mo.incore.general(mol.intor('int2e', aosym='s8'), (o, v, o, v), compact=False)
    with mol.with_range_coulomb(g):
        lr = mol.intor('int2e', aosym='s8')
    lr = ao2mo.incore.general(lr, (o, o, v, v), compact=False).reshape(nact, nact, nv, nv)
    A -= lr.transpose(0, 2, 1, 3).reshape(K, K)
    for p0 in range(0, mf.grids.weights.size, 3000):
        ao = ni.eval_ao(mol, mf.grids.coords[p0:p0+3000], deriv=1)
        occ, ao_o, ao_v = ao @ C[:, :nocc], ao @ o, ao @ v
        rho = 4*np.einsum('ri,xri->xr', occ[0], occ)
        rho[0] *= 0.5
        f = ni.eval_xc_eff(XC, np.ascontiguousarray(rho), deriv=2, xctype='GGA')[2]
        p = ao_o[:, :, :, None]*ao_v[0][None, :, None, :]
        p[1:] += ao_o[0][None, :, :, None]*ao_v[1:, :, None, :]
        p = p.reshape(4, -1, K)
        wp = np.einsum('xyr,xrk->yrk', f*mf.grids.weights[p0:p0+3000], p)
        A += 2*wp.reshape(-1, K).T @ p.reshape(-1, K)
    return A

# g reaches the semilocal part: zero-gradient limit against exchange-hole quadrature
for dens, g in ((0.05, 0.4), (0.5, 0.8)):
    k = (3*np.pi**2*dens)**(1/3)
    ref = quad(lambda u: -9*np.pi*dens*u*(spherical_jn(1, k*u)/(k*u))**2*erfc(g*u),
               0, 8/g, limit=400)[0]
    ni = dft.numint.NumInt(); ni.omega = g
    rho = np.array([[dens], [1e-6], [0.0], [0.0]])
    lib = (ni.eval_xc(XC, rho, spin=0, deriv=1)[0]
           - dft.libxc.eval_xc(',LYP', rho, spin=0, deriv=1)[0])[0]
    assert abs(lib - ref) < 1e-6
show(f'uniform gas SR exchange per electron (n={dens}, g={g})', ref, 'Ha')
print(f'inputs: F-F {rFF} bohr, N-H {rNH} bohr, HNH {angle} deg, R {R1} and {R2} bohr')

# tuning of the isolated fragments; F2+ is held in D2h symmetry with one pi_g hole, and gA and
# the size errors belong to that ion (a hole localized on one atom lies lower, with a smaller gA)
D, A = System(ammonia(0.0)), System(fluorine, pi_hole=True)
nodes = [0.25, 0.38, 0.52, 0.68, 0.85, 1.05]
vals = [(D.J0(g), A.J0(g), A.Jm(g)) for g in nodes]
while vals[-1][1] > 0 and nodes[-1] < 2:
    nodes.append(nodes[-1] + 0.3)
    vals.append((D.J0(nodes[-1]), A.J0(nodes[-1]), A.Jm(nodes[-1])))
for g, v in zip(nodes, vals):
    print(f'g {g:.2f} 1/bohr: J0_D {v[0]:+.5f}  J0_A {v[1]:+.5f}  Jm_A {v[2]:+.5f} Ha')
PD, PA, PM = (Polynomial.fit(nodes, c, len(nodes)-1) for c in np.array(vals).T)
def tune(system, P):
    g = brentq(P, nodes[0], nodes[-1])
    g -= system.J0(g)/P.deriv()(g)
    assert abs(system.J0(g)) < 5e-5
    return g
def argmin(P, Q):
    return minimize_scalar(lambda g: P(g)**2 + Q(g)**2, bounds=(nodes[0], nodes[-1]),
                           method='bounded', options={'xatol': 1e-7}).x
gD, gA = tune(D, PD), tune(A, PA)
gAn, gA_gap, gP_pred = brentq(PM, nodes[0], nodes[-1]), argmin(PA, PM), argmin(PD, PM)
assert abs(gD - gA) > 0.02
ED, eHD = D.mf[0].e_tot, homo(D.mf[0])
IPD, emptyD = D.mf[1].e_tot - ED, lumo(D.mf[1])
assert lumo(D.mf[0]) > 0
EA_gA, eL_gA = A.mf[0].e_tot, lumo(A.mf[0])
M = tda_matrix(A.mf[0], gA, 5)
loc_gA = np.linalg.eigvalsh(M)[0]
z = np.zeros((9, M.shape[0]//5)); z[4:] = np.random.default_rng(1).normal(size=z[4:].shape)
z /= np.linalg.norm(z)
vind = tdscf.TDA(A.mf[0]).gen_vind(A.mf[0])[0]
assert abs(vind(z.ravel()[None])[0].reshape(z.shape)[4:].ravel() - M @ z[4:].ravel()).max() < 2e-5

# integral of the fixed-orbital slope of A from gA to gD
x, w = np.polynomial.legendre.leggauss(3)
integral = 0.0
for xi, wi in zip(x, w):
    g = 0.5*(gA + gD) + 0.5*(gD - gA)*xi
    integral += 0.5*(gD - gA)*wi*fixed_orbital_slope(A.run(0, g), g)[0]
mf = A.run(0, gD)
EA_gD, eL_gD, eHA = mf.e_tot, lumo(mf), homo(mf)
slope, slope_lr = fixed_orbital_slope(mf, gD)
loc_gD = np.linalg.eigvalsh(tda_matrix(mf, gD, 5))[0]
JmA_gD = A.Jm(gD); affinity = EA_gD - A.mf[-1].e_tot
assert affinity > 0 and eHD > eHA and emptyD > eHA
EA_gap = A.run(0, gA_gap).e_tot
sum_gap = A.run(0, gP_pred).e_tot + D.run(0, gP_pred).e_tot

# the pair as a supermolecule
nA = mf.mol.nao
def analyse(P, R):
    m = P.mf[0]; S = m.get_ovlp(); C = m.mo_coeff
    onA = np.einsum('pi,pq,qi->i', C[:nA], S[:nA], C) > 0.5
    assert (not onA[13]) and onA[14] and onA[6:14].sum() == 5
    en, X = np.linalg.eigh(tda_matrix(m, gD, 8))
    X2 = (X**2).reshape(8, -1, en.size)
    ct = X2[7, 0].argmax(); assert X2[7, 0, ct] > 0.95
    local = np.where(X2[onA[6:14]][:, onA[14:]].sum(axis=(0, 1)) > 0.9)[0][0]
    size = m.e_tot - ED - EA_gA
    assert abs(m.e_tot - ED - EA_gD) < 2e-5
    assert abs(size - integral) < 1e-4 and abs(size) > 3e-4
    assert abs(en[local] - loc_gD) < 5e-5 and abs(en[local] - loc_gA) > 5e-4
    assert abs(en[ct] - (eL_gD - eHD - 1/R)) < 20/R**3 + 5e-5
    return m.e_tot, size, en[local], en[ct]
P = System(fluorine + ammonia(R1))
J0P, JmP = P.J0(gD), P.Jm(gD)
S = P.mf[0].get_ovlp()
nel_A = {q: np.einsum('pq,qp->', np.reshape(P.mf[q].make_rdm1(), (-1,)+S.shape).sum(0)[:nA],
                      S[:, :nA]) for q in (1, -1)}
assert abs(nel_A[1] - 18) < 1e-3 and abs(nel_A[-1] - 19) < 1e-3
assert abs(J0P) < 1e-4 and abs(JmP - JmA_gD) < 1e-4 and abs(JmP) > 2e-4
res1 = analyse(P, R1)
far = System(fluorine + ammonia(R2)); far.run(0, gD, dm=np.array(P.mf[0].make_rdm1()))
res2 = analyse(far, R2)
h = 0.01
lo = np.array([P.J0(gP_pred - h), P.Jm(gP_pred - h)])
EP_gap = P.run(0, gP_pred).e_tot
hi = np.array([P.J0(gP_pred + h), P.Jm(gP_pred + h)])
mid, s = (hi + lo)/2, (hi - lo)/(2*h)
gP_gap, gP_ip = gP_pred - mid @ s/(s @ s), gD - J0P/s[0]
s1, s2 = PD.deriv()((gD + gAn)/2), PM.deriv()((gD + gAn)/2)
g_lin = (s1**2*gD + s2**2*gAn)/(s1**2 + s2**2)
assert abs(gP_ip - gD) < 1e-3 and abs(gP_gap - gP_pred) < 3e-3
assert abs(gP_gap - gA_gap) > 5e-3 and abs(s[1]) > 1e-2
assert abs(gP_gap - g_lin) < 0.15*abs(gD - gAn) + 3e-3
assert abs(EP_gap - sum_gap) < 2e-5
assert abs(eL_gD - eL_gA) > 1e-3
mulliken = IPD - affinity - 1/R1
assert abs(res1[3] - mulliken - (eL_gD + affinity)) < 20/R1**3 + 1e-4

for label, g in (('gD, IP-tuned NH3', gD), ('gA, IP-tuned F2', gA), ('IP-tuned pair', gP_ip),
                 ('root of Jm for F2', gAn), ('gap-tuned F2', gA_gap),
                 ('gap-tuned pair, from fragments', gP_pred),
                 ('gap-tuned pair, supermolecule', gP_gap), ('gap-tuned pair, linearised', g_lin)):
    show(label, g, '1/bohr', 4)
print(f'slopes s1 (J0_D) {s1:.4f}, s2 (Jm_A) {s2:.4f} Ha bohr')
for label, val in (('E_D(gD)', ED), ('E_A(gA)', EA_gA), ('E_A(gD)', EA_gD),
                   ('E_pair(gD), R1', res1[0]), ('E_pair(gD), R2', res2[0]),
                   ('eps_H D(gD)', eHD), ('IP D(gD)', IPD), ('emptied level of D+', emptyD),
                   ('eps_H A(gD)', eHA), ('eps_L A(gD)', eL_gD), ('eps_L A(gA)', eL_gA),
                   ('EA A(gD)', affinity), ('pair J0(gD)', J0P), ('pair Jm(gD)', JmP),
                   ('isolated A Jm(gD)', JmA_gD)):
    show(label, val, 'Ha')
print(f'electrons on F2: pair cation {nel_A[1]:.4f}, pair anion {nel_A[-1]:.4f}')
print(f'dE_A/dg at gD: total {slope:.5f}, LR exact {slope_lr:.5f}, SR {slope-slope_lr:.5f} Ha bohr')
print(f'additivity residual at gD: R1 {res1[0]-ED-EA_gD:.1e}, R2 {res2[0]-ED-EA_gD:.1e} Ha')
show('integral of slope, gA to gD', integral, 'Ha')
print(f'size error IP tuning: R1 {res1[1]:.6f}, R2 {res2[1]:.6f} Ha = {res2[1]*EV:.3f} eV')
gap_err = EP_gap - ED - EA_gap
print(f'size error gap tuning: {gap_err:.6f} Ha = {gap_err*EV:.3f} eV')
print(f'F2 lowest singlet: alone gA {loc_gA:.6f}, alone gD {loc_gD:.6f} Ha')
print(f'F2 lowest singlet in pair: R1 {res1[2]:.6f}, R2 {res2[2]:.6f} Ha')
print(f'spectator shift: {res2[2]-loc_gA:.6f} Ha = {(res2[2]-loc_gA)*EV:.3f} eV')
print(f'CT at R1: TDA {res1[3]:.6f}, formula {eL_gD-eHD-1/R1:.6f} Ha; TDA {res1[3]*EV:.3f} eV')
print(f'CT at R2: TDA {res2[3]:.6f}, formula {eL_gD-eHD-1/R2:.6f} Ha')
show('CT at R1 from separately tuned fragments', eL_gA - eHD - 1/R1, 'Ha')
print(f'CT shift eps_L(gD)-eps_L(gA): {eL_gD-eL_gA:.6f} Ha = {(eL_gD-eL_gA)*EV:.3f} eV')
show('Mulliken IP - EA - 1/R1 at gD', mulliken, 'Ha')
print(f'Mulliken defect eps_L+EA: {eL_gD+affinity:.6f} Ha = {(eL_gD+affinity)*EV:.3f} eV')
print('checks complete')
```

Output:

```
uniform gas SR exchange per electron (n=0.5, g=0.8): -0.254888 Ha
inputs: F-F 2.67 bohr, N-H 1.91 bohr, HNH 107.0 deg, R 50.0 and 100.0 bohr
g 0.25 1/bohr: J0_D +0.07904  J0_A +0.09575  Jm_A +0.06964 Ha
g 0.38 1/bohr: J0_D +0.03559  J0_A +0.05529  Jm_A +0.03408 Ha
g 0.52 1/bohr: J0_D +0.00267  J0_A +0.02627  Jm_A +0.00643 Ha
g 0.68 1/bohr: J0_D -0.02236  J0_A +0.00399  Jm_A -0.01668 Ha
g 0.85 1/bohr: J0_D -0.03932  J0_A -0.01256  Jm_A -0.03463 Ha
g 1.05 1/bohr: J0_D -0.05152  J0_A -0.02642  Jm_A -0.04990 Ha
gD, IP-tuned NH3: 0.5341 1/bohr
gA, IP-tuned F2: 0.7160 1/bohr
IP-tuned pair: 0.5341 1/bohr
root of Jm for F2: 0.5596 1/bohr
gap-tuned F2: 0.6274 1/bohr
gap-tuned pair, from fragments: 0.5452 1/bohr
gap-tuned pair, supermolecule: 0.5453 1/bohr
gap-tuned pair, linearised: 0.5454 1/bohr
slopes s1 (J0_D) -0.1796, s2 (Jm_A) -0.1597 Ha bohr
E_D(gD): -56.377243 Ha
E_A(gA): -199.159725 Ha
E_A(gD): -199.178086 Ha
E_pair(gD), R1: -255.555329 Ha
E_pair(gD), R2: -255.555329 Ha
eps_H D(gD): -0.385202 Ha
IP D(gD): 0.385202 Ha
emptied level of D+: -0.388967 Ha
eps_H A(gD): -0.595129 Ha
eps_L A(gD): -0.063099 Ha
eps_L A(gA): -0.043681 Ha
EA A(gD): 0.053326 Ha
pair J0(gD): -0.000000 Ha
pair Jm(gD): 0.004080 Ha
isolated A Jm(gD): 0.004082 Ha
electrons on F2: pair cation 18.0000, pair anion 19.0000
dE_A/dg at gD: total 0.10139, LR exact -7.39158, SR 7.49297 Ha bohr
additivity residual at gD: R1 -3.4e-09, R2 1.4e-11 Ha
integral of slope, gA to gD: -0.018361 Ha
size error IP tuning: R1 -0.018361, R2 -0.018361 Ha = -0.500 eV
size error gap tuning: -0.007985 Ha = -0.217 eV
F2 lowest singlet: alone gA 0.160027, alone gD 0.155097 Ha
F2 lowest singlet in pair: R1 0.155097, R2 0.155097 Ha
spectator shift: -0.004930 Ha = -0.134 eV
CT at R1: TDA 0.302112, formula 0.302103 Ha; TDA 8.221 eV
CT at R2: TDA 0.312104, formula 0.312103 Ha
CT at R1 from separately tuned fragments: 0.321521 Ha
CT shift eps_L(gD)-eps_L(gA): -0.019418 Ha = -0.528 eV
Mulliken IP - EA - 1/R1 at gD: 0.311876 Ha
Mulliken defect eps_L+EA: -0.009773 Ha = -0.266 eV
checks complete
```
